**Zero-point motion of a localised out-of-plane mode in a WSe₂ spring model**

The ground-state rms displacement of the reference atom is $x=\sqrt{\hbar/(2M\omega)}$, where $\omega$ is the mode's angular frequency and $M$ its modal mass, with the displacement pattern scaled to one at that atom. The program diagonalises a periodic monolayer in which one sulphur atom replaces selenium. It asserts that $x$ agrees with a numerical solution of the Schrödinger equation, that $M$ agrees with the frequency's response to the sulphur mass, and that the modal stiffness agrees with the energy of the actual bond lengths. It also asserts the thermal factor against a Boltzmann sum, the bond-stretch variance against the change of zero-point energy with one spring, and the halving of $x$ when all masses are multiplied by 16. The output gives a local mode at 50.5 meV, above the host band top at 39.3 meV, with $M=38.7$ u and $x=3.27$ pm, or 1.3 percent of the 0.25 nm bond length. Clamping the neighbours gives 3.72 pm instead. At 300 K the local mode's rms displacement rises to 3.77 pm.

## Numerical verification

```python
"""Zero-point displacement of a localised out-of-plane vibration.

Result under test: a mode with angular frequency w and modal mass M gives its
reference atom the ground-state rms displacement x = sqrt(hbar/(2 M w)).
M = sum_i m_i |phi_i|^2, where phi is the displacement pattern scaled to one
at the reference atom. In Gaussian units, with K = M w^2 = kappa e^2/a0^3,
x/a0 = (m_e/(M kappa))^(1/4)/sqrt(2).
Example: one S atom on a Se site of a WSe2 monolayer, central-spring model.
SI units are used inside the program except where cgs is named.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh

hbar, kB, u = const.hbar, const.k, const.atomic_mass
meV, pm = 1e-3 * const.e, 1e-12
wavenumber = 2 * np.pi * const.c * 100      # angular frequency of 1 cm^-1

# Rough model inputs in the regime of WSe2
lattice, bond = 0.33e-9, 0.25e-9           # m
k_bond, k_weak = 200.0, 20.0               # N/m
morse_a = 15e9                             # 1/m, rough anharmonic parameter
m_W, m_Se, m_S = 183.84 * u, 78.971 * u, 32.06 * u
T_use = 300.0
height = np.sqrt(bond**2 - lattice**2 / 3)
cos2 = (height / bond)**2
S_ATOM = 1                                 # top chalcogen of first cell
S_Z = 3 * S_ATOM + 2


def build_bonds(n):
    """Atom pairs, bond vectors and strong-bond flags of an n x n cell."""
    a1 = lattice * np.array([1, 0, 0])
    a2 = lattice * np.array([0.5, np.sqrt(3) / 2, 0])
    up = np.array([0, 0, height])
    centre = (a1 + a2) / 3

    def atom(i, j, layer):
        return 3 * ((i % n) * n + j % n) + layer

    start, end, vector, strong = [], [], [], []

    def add(p, q, v, flag):
        start.append(p)
        end.append(q)
        vector.append(v)
        strong.append(flag)

    for i in range(n):
        for j in range(n):
            for layer, side in ((1, 1), (2, -1)):
                for di, dj in ((0, 0), (1, 0), (0, 1)):
                    v = centre + side * up - di * a1 - dj * a2
                    add(atom(i + di, j + dj, 0), atom(i, j, layer), v, True)
            for layer in range(3):
                for di, dj in ((1, 0), (0, 1), (1, -1)):
                    add(atom(i, j, layer), atom(i + di, j + dj, layer),
                        di * a1 + dj * a2, False)
            add(atom(i, j, 2), atom(i, j, 1), 2 * up, False)
    return np.array(start), np.array(end), np.array(vector), np.array(strong)


def solve(n, m_site=m_S, weak=k_weak, site_scale=(1, 1, 1), mass_scale=1.0):
    """Normal modes; site_scale multiplies the three bonds of the S site."""
    p, q, vec, strong = build_bonds(n)
    unit = vec / np.linalg.norm(vec, axis=1)[:, None]
    stretch = np.zeros((len(p), 9 * n * n))
    rows = np.arange(len(p))
    for c in range(3):
        stretch[rows, 3 * q + c] += unit[:, c]
        stretch[rows, 3 * p + c] -= unit[:, c]
    k = np.where(strong, k_bond, weak)
    k[:3] *= np.array(site_scale)
    mass = np.tile([m_W, m_Se, m_Se], n * n)
    mass[S_ATOM] = m_site
    mass = np.repeat(mass * mass_scale, 3)
    hess = stretch.T @ (k[:, None] * stretch)
    w2, vecs = eigh(hess / np.sqrt(np.outer(mass, mass)))
    assert np.all(np.abs(w2[:3]) < 1e-9 * w2[-1])   # three rigid shifts
    assert w2[3] > 1e-6 * w2[-1]                    # no other soft mode
    return dict(w=np.sqrt(np.abs(w2)), e=vecs, m=mass, H=hess, B=stretch)


def local_mode(s):
    """Index, frequency, modal mass and zero-point rms of the S z mode."""
    idx = int(np.argmax(s["e"][S_Z]**2))
    w = s["w"][idx]
    pattern = s["e"][:, idx] / np.sqrt(s["m"])
    pattern = pattern / pattern[S_Z]
    M = np.sum(s["m"] * pattern**2)
    return idx, w, M, np.sqrt(hbar / (2 * M * w)), pattern


def variance(s, direction, T=0.0):
    """Variance of direction.u over all modes except rigid shifts."""
    w = s["w"][3:]
    amp = (direction / np.sqrt(s["m"])) @ s["e"][:, 3:]
    factor = 1.0 if T == 0 else 1 / np.tanh(hbar * w / (2 * kB * T))
    return np.sum(hbar / (2 * w) * amp**2 * factor)


n = 8
main = solve(n)
idx, w, M, x, phi = local_mode(main)
K = M * w**2

# Host band, breathing mode, and localisation
host = solve(n, m_site=m_Se)
host_top = max(host["w"][-1], solve(7, m_site=m_Se)["w"][-1])
breath = np.zeros(9 * n * n)
breath[5::9], breath[8::9] = 1, -1
acc = host["H"] @ breath / host["m"]
w_breath = np.sqrt(acc[5])
assert np.allclose(acc, w_breath**2 * breath, atol=1e-9 * w_breath**2)
assert w > 1.03 * host_top
assert np.max(np.abs(phi[3 * S_ATOM:3 * S_ATOM + 2])) < 1e-6
small = solve(6)
x_small = local_mode(small)[3]
assert abs(x_small / x - 1) < 1e-3
share = main["e"][:, idx]**2
share_S = share[3 * S_ATOM:3 * S_ATOM + 3].sum()
W_atoms = [0, 3 * n, 3]
share_W = sum(share[3 * a:3 * a + 3].sum() for a in W_atoms)
assert share_S + share_W > 0.9

# Modal mass from the response of the frequency to the S mass
step = 0.01
w_hi = local_mode(solve(n, m_site=m_S * (1 + step)))[1]
w_lo = local_mode(solve(n, m_site=m_S * (1 - step)))[1]
slope = np.log(w_hi / w_lo) / np.log((1 + step) / (1 - step))
assert abs(slope / (-m_S / (2 * M)) - 1) < 1e-3

# Energy of true bond lengths along the mode, with Morse strong bonds
p, q, vec, strong = build_bonds(n)
rel = phi.reshape(-1, 3)[q] - phi.reshape(-1, 3)[p]
length0 = np.linalg.norm(vec, axis=1)


def path_energy(Q):
    s = np.linalg.norm(vec + Q * rel, axis=1) - length0
    morse = k_bond / (2 * morse_a**2) * np.expm1(-morse_a * s)**2
    return np.sum(np.where(strong, morse, 0.5 * k_weak * s**2))


h = 0.05 * pm
K_path = (path_energy(h) + path_energy(-h) - 2 * path_energy(0)) / h**2
assert abs(K_path / K - 1) < 1e-4

# Schroedinger equation along the mode on a uniform grid (sinc basis)
grid = np.linspace(-45, 45, 201) * pm
dx = grid[1] - grid[0]
diff = np.subtract.outer(np.arange(201), np.arange(201))
safe = np.where(diff == 0, 1, diff)
kin = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
kin = kin * hbar**2 / (2 * M * dx**2)
E_h, psi_h = eigh((kin + np.diag(0.5 * K_path * grid**2)) / meV)
x_numeric = np.sqrt(np.sum(psi_h[:, 0]**2 * grid**2))
assert abs(x_numeric / x - 1) < 1e-4
assert abs(E_h[0] * meV / (hbar * w / 2) - 1) < 1e-4
V_path = np.array([path_energy(Q) for Q in grid])
E_a, psi_a = eigh((kin + np.diag(V_path)) / meV)
prob = psi_a[:, 0]**2
shift = np.sum(prob * grid)
x_anh = np.sqrt(np.sum(prob * (grid - shift)**2))
assert abs(x_anh / x - 1) < 0.05

# Thermal factor from a Boltzmann sum over the numerical levels
weight = np.exp(-(E_h - E_h[0]) * meV / (kB * T_use))
sq = np.sum(psi_h**2 * grid[:, None]**2, axis=0)
x_T_sum = np.sqrt(np.sum(weight * sq) / np.sum(weight))
x_T = x / np.sqrt(np.tanh(hbar * w / (2 * kB * T_use)))
assert abs(x_T_sum / x_T - 1) < 1e-4

# Gaussian-unit form, evaluated in cgs, and the quarter-power mass law
hbar_cgs, me_cgs = hbar * 1e7, const.m_e * 1e3
e_cgs = const.e * const.c * 10
a0_cgs = hbar_cgs**2 / (me_cgs * e_cgs**2)
kappa = K * 1e3 * a0_cgs**3 / e_cgs**2
x_gauss = a0_cgs * (const.m_e / (M * kappa))**0.25 / np.sqrt(2)
assert abs(x_gauss * 1e-2 / x - 1) < 1e-6
x_heavy = local_mode(solve(n, mass_scale=16.0))[3]
assert abs(x_heavy / x - 0.5) < 1e-6

# Hand estimate with clamped neighbours
K_clamp = 3 * k_bond * cos2 + k_weak
assert abs(main["H"][S_Z, S_Z] / K_clamp - 1) < 1e-9
w_clamp = np.sqrt(K_clamp / m_S)
x_clamp = np.sqrt(hbar / (2 * m_S * w_clamp))

# Stretch of one W-S bond: local mode alone, then all modes
b = main["B"][0]
s_local = abs(b @ phi) * x
s_all = np.sqrt(variance(main, b))
s_all_T = np.sqrt(variance(main, b, T_use))


def zero_point_energy(factor):
    return 0.5 * hbar * np.sum(solve(n, site_scale=(factor, 1, 1))["w"][3:])


dE = zero_point_energy(1 + step) - zero_point_energy(1 - step)
assert abs(dE / (2 * step * k_bond) / (0.5 * s_all**2) - 1) < 1e-3
assert abs(np.sqrt(variance(small, small["B"][0])) / s_all - 1) < 0.01

# All-mode S motion along the normal, and sensitivity to the springs
z8, z6 = np.zeros(9 * n * n), np.zeros(9 * 36)
z8[S_Z], z6[S_Z] = 1, 1
z_all, z_all6 = np.sqrt(variance(main, z8)), np.sqrt(variance(small, z6))
z_T = np.sqrt(variance(main, z8, T_use))
z_T6 = np.sqrt(variance(small, z6, T_use))
assert z_all > z_all6 > x and z_T > z_T6
x_stiff = local_mode(solve(n, site_scale=(1.2, 1.2, 1.2)))[3]
x_weak2 = local_mode(solve(n, weak=2 * k_weak))[3]
W_move = np.linalg.norm(phi[:3]) * x


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("lattice constant (rough input)", lattice * 1e9, "nm")
show("bond length d (rough input)", bond * 1e9, "nm")
show("strong spring k (rough input)", k_bond, "N/m")
show("weak springs k_s (rough input)", k_weak, "N/m")
show("masses: W", m_W / u, "u", 5)
show("masses: Se", m_Se / u, "u", 5)
show("masses: S", m_S / u, "u", 4)
show("cos^2 of bond angle to normal", cos2)
show("host breathing mode", w_breath / wavenumber, "cm^-1")
show("top of host band", hbar * host_top / meV, "meV")
show("local mode energy hbar*w", hbar * w / meV, "meV")
show("local mode wavenumber", w / wavenumber, "cm^-1")
show("local mode angular frequency", w, "rad/s")
show("kinetic share of S", share_S)
show("kinetic share of three W neighbours", share_W)
show("modal mass M", M / u, "u")
show("M / m_S", M / m_S)
show("d ln w / d ln m_S, numerical", slope)
show("-m_S/(2M)", -m_S / (2 * M))
show("modal stiffness K", K, "N/m")
show("K from true bond lengths", K_path, "N/m")
show("kappa = K a0^3/e^2", kappa)
show("m_e/M", const.m_e / M)
show("Bohr radius a0", a0_cgs * 1e10, "pm")
show("zero-point rms x", x / pm, "pm")
show("x in nm", x * 1e9, "nm")
show("x from Schroedinger equation", x_numeric / pm, "pm")
show("classical turning point", np.sqrt(2) * x / pm, "pm")
show("x/d", 100 * x / bond, "percent", 3)
show("clamped stiffness K_c", K_clamp, "N/m")
show("clamped mode energy", hbar * w_clamp / meV, "meV")
show("clamped estimate of x", x_clamp / pm, "pm")
show("rms motion of one W neighbour", W_move / pm, "pm", 3)
show("W-S bond stretch, local mode", s_local / pm, "pm", 3)
show("W-S bond stretch, all modes, 0 K", s_all / pm, "pm", 3)
show("W-S bond stretch, all modes, 300 K", s_all_T / pm, "pm", 3)
show("local-mode rms at 300 K", x_T / pm, "pm")
show("Morse parameter (rough input)", morse_a * 1e-9, "nm^-1")
show("anharmonic rms along mode", x_anh / pm, "pm")
show("anharmonic mean shift, outward +", shift / pm, "pm", 2)
show("x with S bonds 20 percent stiffer", x_stiff / pm, "pm")
show("x with weak springs doubled", x_weak2 / pm, "pm")
show("S normal rms, all modes, 0 K, 6x6", z_all6 / pm, "pm", 3)
show("S normal rms, all modes, 0 K, 8x8", z_all / pm, "pm", 3)
show("S normal rms, all modes, 300 K, 6x6", z_T6 / pm, "pm", 3)
show("S normal rms, all modes, 300 K, 8x8", z_T / pm, "pm", 3)
show("x ratio, all masses times 16", x_heavy / x)
print("all assertions hold")
```

Printed output:

```
lattice constant (rough input): 0.33 nm
bond length d (rough input): 0.25 nm
strong spring k (rough input): 200 N/m
weak springs k_s (rough input): 20 N/m
masses: W: 183.84 u
masses: Se: 78.971 u
masses: S: 32.06 u
cos^2 of bond angle to normal: 0.4192
host breathing mode: 250.3 cm^-1
top of host band: 39.31 meV
local mode energy hbar*w: 50.49 meV
local mode wavenumber: 407.2 cm^-1
local mode angular frequency: 7.67e+13 rad/s
kinetic share of S: 0.8277
kinetic share of three W neighbours: 0.1558
modal mass M: 38.73 u
M / m_S: 1.208
d ln w / d ln m_S, numerical: -0.4139
-m_S/(2M): -0.4139
modal stiffness K: 378.4 N/m
K from true bond lengths: 378.4 N/m
kappa = K a0^3/e^2: 0.243
m_e/M: 1.416e-05
Bohr radius a0: 52.92 pm
zero-point rms x: 3.269 pm
x in nm: 0.003269 nm
x from Schroedinger equation: 3.269 pm
classical turning point: 4.623 pm
x/d: 1.31 percent
clamped stiffness K_c: 271.5 N/m
clamped mode energy: 47.01 meV
clamped estimate of x: 3.724 pm
rms motion of one W neighbour: 0.342 pm
W-S bond stretch, local mode: 2.46 pm
W-S bond stretch, all modes, 0 K: 4.03 pm
W-S bond stretch, all modes, 300 K: 4.83 pm
local-mode rms at 300 K: 3.771 pm
Morse parameter (rough input): 15 nm^-1
anharmonic rms along mode: 3.272 pm
anharmonic mean shift, outward +: 0.12 pm
x with S bonds 20 percent stiffer: 3.165 pm
x with weak springs doubled: 3.222 pm
S normal rms, all modes, 0 K, 6x6: 4.33 pm
S normal rms, all modes, 0 K, 8x8: 4.43 pm
S normal rms, all modes, 300 K, 6x6: 8.33 pm
S normal rms, all modes, 300 K, 8x8: 10 pm
x ratio, all masses times 16: 0.5
all assertions hold
```
